# Why a gapped spin channel makes exchange short ranged in ferromagnets: verification in Python

```python
"""
Result under test: on a ferromagnetic chain the exchange at distance n (sites) is
  J_n ~ D^2/(4 pi n) Re[ exp(i(k_up+k_dn)n) / (v_up+v_dn) ],  v = 2 t sin k,
so one gapped spin channel (complex k, imaginary part kappa) gives exp(-kappa n)/n.
Symbols: t hopping (band -2t cos k), D spin splitting (levels -D/2 and +D/2),
E_F Fermi energy, spin model H = -sum_{i != j} J_ij e_i.e_j (pairs counted twice).
Energies in eV, wave vectors in radians per site.
"""
import numpy as np

nodes, weights = np.polynomial.legendre.leggauss(300)
unit_nodes, unit_weights = (nodes + 1) / 2, weights / 2


def lattice_fourier(n, c):
    """Mean over k of exp(ikn)/(cos k - c), for c off the segment [-1, 1]."""
    root = np.sqrt(c - 1) * np.sqrt(c + 1)
    return -np.exp(-n * np.log(c + root)) / root


def chain_green(center, hop):
    return lambda n, E: lattice_fourier(n, -(E - center) / (2 * hop)) / (2 * hop)


def exchange(n, green_up, green_dn, split, fermi):
    """Exchange from the Green functions on the vertical line above E_F."""
    scale = 2.0 / n
    y = scale * unit_nodes / (1 - unit_nodes)
    dy = scale * unit_weights / (1 - unit_nodes) ** 2
    E = fermi + 1j * y
    product = green_up(n, E) * green_dn(n, E)
    return -split**2 / (4 * np.pi) * np.sum(dy * product.real)


def chain_exchange(n, split, fermi, hop=1.0):
    return exchange(n, chain_green(-split / 2, hop), chain_green(split / 2, hop),
                    split, fermi)


def fermi_vector(fermi, center, hop):
    c = -(fermi - center) / (2 * hop)
    if abs(c) <= 1:
        return complex(np.arccos(c))
    return 1j * np.arccosh(c) if c > 1 else np.pi + 1j * np.arccosh(-c)


def asymptote(n, split, fermi, hop=1.0):
    """Complex asymptotic amplitude; its real part is the leading large-n form of J_n."""
    ku = fermi_vector(fermi, -split / 2, hop)
    kd = fermi_vector(fermi, split / 2, hop)
    speed = 2 * hop * (np.sin(ku) + np.sin(kd))
    return split**2 / (4 * np.pi * n) * np.exp(1j * (ku + kd) * n) / speed


def extracted_decay(J_near, J_far, n, period):
    return np.log(n * J_near / ((n + period) * J_far)) / period


t, D, kF, a_nm = 1.0, 1.5, np.pi / 4, 0.25
EF = -D / 2 - 2 * t * np.cos(kF)
gap = D / 2 - 2 * t - EF
kappa = fermi_vector(EF, D / 2, t).imag
assert gap > 0
print(f"hopping t = {t:.2f} eV, splitting = {D:.2f} eV, a = {a_nm:.2f} nm")
print(f"majority k_F = {kF:.4f} rad/site, E_F = {EF:.4f} eV")
print(f"distance from E_F to minority band edge g = {gap:.4f} eV")
print(f"critical splitting for the half-metal = {2*t*(1-np.cos(kF)):.4f} eV")
print(f"kappa from complex k = {kappa:.5f} per site")
print(f"small-gap estimate sqrt(g/t) = {np.sqrt(gap/t):.5f} per site")
print(f"decay length 1/kappa = {1/kappa:.4f} sites = {a_nm/kappa:.4f} nm")

J = {n: chain_exchange(n, D, EF, t) for n in range(1, 121)}

# Definition: energy of a finite ring with two moments tilted by small angles.
N, occupied, angle = 204, 51, 0.03
assert abs(np.pi * occupied / N - kF) < 1e-12


def ring_energy(tilts):
    theta = np.zeros(N)
    for site, value in tilts.items():
        theta[site] = value
    hop_matrix = -t * (np.roll(np.eye(N), 1, 0) + np.roll(np.eye(N), -1, 0))
    z_part, x_part = np.diag(np.cos(theta)), np.diag(np.sin(theta))
    H = np.block([[hop_matrix - D / 2 * z_part, -D / 2 * x_part],
                  [-D / 2 * x_part, hop_matrix + D / 2 * z_part]])
    return np.sum(np.linalg.eigvalsh(H)[:occupied])


for n in range(1, 6):
    same = ring_energy({0: angle, n: angle})
    opposite = ring_energy({0: angle, n: -angle})
    J_ring = (opposite - same) / (4 * np.sin(angle) ** 2)
    # ring size and finite tilt leave errors well below one percent of the envelope
    assert abs(J_ring - J[n]) < 0.01 * abs(asymptote(n, D, EF, t))
    print(f"J_{n}: tilted ring {1e3*J_ring:.4f} meV, contour {1e3*J[n]:.4f} meV")

# Double Brillouin-zone integral: no Green function and no complex k enters.
k, wk = kF * unit_nodes, kF * unit_weights
q = 2 * np.pi * np.arange(512) / 512
inverse_cost = 1 / (D + 2 * t * np.cos(k)[:, None] - 2 * t * np.cos(q)[None, :])
J_zone = {n: D**2 / (4 * np.pi) * np.sum(
    wk * np.cos(k * n) * (inverse_cost @ np.cos(q * n)) / 512)
    for n in range(1, 25)}
assert max(abs(J_zone[n] - J[n]) for n in J_zone) < 1e-13

period = 8
kappa_zone = extracted_decay(J_zone[16], J_zone[24], 16, period)
assert abs(kappa_zone - kappa) < 0.02
print(f"kappa extracted, zone integral, n=16,24: {kappa_zone:.5f} per site")
for n in (8, 16, 32, 80):
    with_factor = extracted_decay(J[n], J[n + period], n, period)
    naive = np.log(J[n] / J[n + period]) / period
    assert abs(with_factor - kappa) < abs(naive - kappa)
    print(f"n={n},{n+period}: extracted kappa {with_factor:.5f}, "
          f"without factor n {naive:.5f} per site")
assert abs(extracted_decay(J[80], J[88], 80, period) - kappa) < 1e-3

# The decay follows the complex wave vector when the splitting is changed.
for split in (0.8, 3.0, 6.0):
    fermi = -split / 2 - 2 * t * np.cos(kF)
    found = extracted_decay(chain_exchange(80, split, fermi),
                            chain_exchange(88, split, fermi), 80, period)
    expected = fermi_vector(fermi, split / 2, t).imag
    assert abs(found - expected) < 1e-3
    print(f"splitting {split:.1f} eV: extracted {found:.4f}, "
          f"complex k {expected:.4f} per site")

# Asymptotic law with amplitude and phase; its relative error must fall as 1/n.
D_weak = 0.4
EF_weak = -D_weak / 2 - 2 * t * np.cos(kF)
k_weak = fermi_vector(EF_weak, D_weak / 2, t)
assert k_weak.imag == 0
EF_strong = -EF
for label, split, fermi in (("half-metal", D, EF), ("both metallic", D_weak, EF_weak),
                            ("majority full", D, EF_strong)):
    error = []
    for start in (100, 200):
        error.append(max(
            abs(chain_exchange(n, split, fermi) - asymptote(n, split, fermi).real)
            / abs(asymptote(n, split, fermi)) for n in range(start, start + 16)))
    assert error[1] < 0.05 and error[1] < 0.65 * error[0]
    print(f"{label}: law off by {error[0]:.5f} (n~100), {error[1]:.5f} (n~200)"
          " of envelope")
for n in range(1, 30):
    assert abs(chain_exchange(n, D, EF_strong) / J[n] - 1) < 1e-7
print(f"both metallic: splitting {D_weak:.1f} eV, minority k_F = "
      f"{k_weak.real:.4f} rad/site")
for n in (8, 16, 24):
    print(f"J_{n}: half-metal {1e3*J[n]:.3e} meV, both metallic "
          f"{1e3*chain_exchange(n, D_weak, EF_weak):.3e} meV")

# Stiffness sum from the couplings against the band-structure expression.
distance = np.array(list(J))
J_values = np.array(list(J.values()))
stiffness_sum = np.sum(distance**2 * J_values)
stiffness_band = (t * np.sin(kF) - 4 * t**2 / D * (kF / 2 - np.sin(2 * kF) / 4)) / (4 * np.pi)
assert abs(stiffness_sum - stiffness_band) < 1e-9
q_test = np.linspace(0.02, np.pi, 300)
spiral_cost = 2 * (1 - np.cos(np.outer(q_test, distance))) @ J_values
assert spiral_cost.min() > 0
print(f"sum n^2 J_n = {1e3*stiffness_sum:.4f} meV, from bands "
      f"{1e3*stiffness_band:.4f} meV")
print(f"J(0)-J(q) at q=pi: {1e3*spiral_cost[-1]:.3f} meV; positive at all q tested")

# Both channels gapped: rate from the saddle in the gap, independent of E_F.
D_ins = 6.0
J20, J40 = chain_exchange(20, D_ins, 0.0), chain_exchange(40, D_ins, 0.0)
rate_ins = (np.log(J20 / J40) - 0.5 * np.log(2)) / 20
saddle_rate = 2 * np.arccosh(D_ins / (4 * t))
assert abs(rate_ins - saddle_rate) < 0.01
assert abs(chain_exchange(2, D_ins, 0.5) / chain_exchange(2, D_ins, 0.0) - 1) < 1e-7
print(f"both gapped, splitting {D_ins:.1f} eV: extracted rate {rate_ins:.4f}, "
      f"saddle {saddle_rate:.4f} per site")

# Strong ferromagnet with a broad s band: splitting acts on the d orbital only.
td, ts, es, D_d, EF_sd = 0.25, 2.0, 1.0, 1.5, 0.0
d_up, d_dn = -1.5, 0.0


def hybrid_roots(E, ed, V):
    quad = 4 * td * ts
    lin = 2 * ts * (E - ed) + 2 * td * (E - es)
    const = (E - ed) * (E - es) - V**2
    disc = np.sqrt(lin**2 - 4 * quad * const + 0j)
    return (-lin + disc) / (2 * quad), (-lin - disc) / (2 * quad)


def hybrid_green(ed, V):
    def green(n, E):
        c1, c2 = hybrid_roots(E, ed, V)
        part1 = (E - es + 2 * ts * c1) * lattice_fourier(n, c1)
        part2 = (E - es + 2 * ts * c2) * lattice_fourier(n, c2)
        return (part1 - part2) / (4 * td * ts * (c1 - c2))
    return green


V = 0.4
E_probe = 0.3 + 0.2j
k_mesh = 2 * np.pi * np.arange(4096) / 4096
direct = np.mean(np.exp(3j * k_mesh) / (
    E_probe - d_up + 2 * td * np.cos(k_mesh)
    - V**2 / (E_probe - es + 2 * ts * np.cos(k_mesh))))
assert abs(direct - hybrid_green(d_up, V)(3, E_probe)) < 1e-11


def sd_exchange(n):
    return exchange(n, hybrid_green(d_up, V), hybrid_green(d_dn, V), D_d, EF_sd)


def d_exchange(n):
    return exchange(n, chain_green(d_up, td), chain_green(d_dn, td), D_d, EF_sd)


kappa_d = fermi_vector(EF_sd, d_up, td).imag
found_d = extracted_decay(d_exchange(80), d_exchange(84), 80, 4)
assert abs(found_d - kappa_d) < 2e-3
up_roots = [c.real for c in hybrid_roots(EF_sd, d_up, V)
            if abs(c.imag) < 1e-12 and abs(c.real) < 1]
assert len(up_roots) == 1
tail = [np.sqrt(np.mean([(n * sd_exchange(n)) ** 2 for n in range(s, 2 * s)]))
        for s in (100, 200)]
# the two window averages differ by well under one percent; the bound is loose
assert abs(tail[1] / tail[0] - 1) < 0.15
print(f"s-d chain: t_d={td:.2f}, t_s={ts:.2f}, e_s={es:.2f}, V={V:.2f} eV")
print(f"s-d chain: d levels {d_up:.2f} (up), {d_dn:.2f} (down), E_F={EF_sd:.2f} eV")
print(f"d only: extracted kappa {found_d:.4f}, complex k {kappa_d:.4f} per site")
print(f"with s band: real majority k_F = {np.arccos(up_roots[0]):.4f} rad/site")
for n in (1, 4, 8, 12):
    print(f"J_{n}: d only {1e3*d_exchange(n):.3e} meV, with s band "
          f"{1e3*sd_exchange(n):.3e} meV")
print(f"with s band, rms of n*J_n: {1e3*tail[0]:.3e} meV (n=100-199), "
      f"{1e3*tail[1]:.3e} meV (n=200-399)")
print("tests ok")
```

It prints:

```
hopping t = 1.00 eV, splitting = 1.50 eV, a = 0.25 nm
majority k_F = 0.7854 rad/site, E_F = -2.1642 eV
distance from E_F to minority band edge g = 0.9142 eV
critical splitting for the half-metal = 0.5858 eV
kappa from complex k = 0.92303 per site
small-gap estimate sqrt(g/t) = 0.95615 per site
decay length 1/kappa = 1.0834 sites = 0.2708 nm
J_1: tilted ring 16.3518 meV, contour 16.3505 meV
J_2: tilted ring 3.5674 meV, contour 3.5655 meV
J_3: tilted ring 0.2820 meV, contour 0.2809 meV
J_4: tilted ring -0.1960 meV, contour -0.1963 meV
J_5: tilted ring -0.1188 meV, contour -0.1188 meV
kappa extracted, zone integral, n=16,24: 0.92058 per site
n=8,16: extracted kappa 0.91614, without factor n 1.00279 per site
n=16,24: extracted kappa 0.92058, without factor n 0.97126 per site
n=32,40: extracted kappa 0.92226, without factor n 0.95015 per site
n=80,88: extracted kappa 0.92288, without factor n 0.93480 per site
splitting 0.8 eV: extracted 0.4586, complex k 0.4588 per site
splitting 3.0 eV: extracted 1.4290, complex k 1.4290 per site
splitting 6.0 eV: extracted 1.9847, complex k 1.9847 per site
half-metal: law off by 0.00767 (n~100), 0.00388 (n~200) of envelope
both metallic: law off by 0.00688 (n~100), 0.00357 (n~200) of envelope
majority full: law off by 0.00767 (n~100), 0.00388 (n~200) of envelope
both metallic: splitting 0.4 eV, minority k_F = 0.4344 rad/site
J_8: half-metal 2.695e-03 meV, both metallic -6.739e-01 meV
J_16: half-metal 8.842e-07 meV, both metallic 2.854e-01 meV
J_24: half-metal 3.733e-10 meV, both metallic -1.325e-01 meV
sum n^2 J_n = 25.9881 meV, from bands 25.9881 meV
J(0)-J(q) at q=pi: 66.045 meV; positive at all q tested
both gapped, splitting 6.0 eV: extracted rate 1.9247, saddle 1.9248 per site
s-d chain: t_d=0.25, t_s=2.00, e_s=1.00, V=0.40 eV
s-d chain: d levels -1.50 (up), 0.00 (down), E_F=0.00 eV
d only: extracted kappa 1.7628, complex k 1.7627 per site
with s band: real majority k_F = 1.2928 rad/site
J_1: d only 1.337e+01 meV, with s band 1.106e+01 meV
J_4: d only 9.401e-03 meV, with s band 2.422e-01 meV
J_8: d only 3.944e-06 meV, with s band 3.962e-01 meV
J_12: d only 2.243e-09 meV, with s band -5.093e-02 meV
with s band, rms of n*J_n: 1.942e+00 meV (n=100-199), 1.936e+00 meV (n=200-399)
tests ok
```
